# First-order spherical-harmonics transport in total energy: an M-matrix scheme: a numerical check

```python
"""
Result under test: the first-order spherical-harmonics form of the Boltzmann
equation, written in total energy H = kinetic energy + band edge, is
    -d/dx ( D df0/dx ) at fixed H = phonon gain - phonon loss,
    D = g v^2 tau / 3,
and its finite-volume matrix A is an M-matrix (off-diagonals <= 0, inverse >= 0).
Symbols: f0 isotropic occupation, g density of states per spin and valley,
v speed, tau l=1 relaxation time, phi = f0 exp(H/kT).
Internal units: eV, nm, fs.  Band: e(1 + alpha e) = hbar^2 k^2 / 2m = p^2.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu, spsolve

# ---- round model parameters of rough silicon size ----
TEMP = 300.0            # K
MASS = 0.3              # electron masses
ALPHA = 0.5             # 1/eV
HW = 0.06               # optical phonon energy, eV
D_AC = 10.0             # acoustic deformation potential, eV
K_OP = 1.2e9            # optical coupling, eV/cm
RHO = 2330.0            # kg/m^3
SOUND = 9.0e3           # m/s
EPS_R = 11.7
VALLEYS = 6
N_CONTACT = 1.0e17      # cm^-3
LENGTH, BIAS, BARRIER = 200.0, 0.3, 0.06   # nm, V, eV
GAP = 1.1               # eV

Q = sc.e
KT = sc.k * TEMP / Q
M = MASS * sc.m_e
V0 = np.sqrt(2 * Q / M) * 1e-6                  # nm/fs per sqrt(eV)
K0 = np.sqrt(2 * M * Q) / sc.hbar * 1e-9        # 1/nm per sqrt(eV)
NQ = 1 / np.expm1(HW / KT)
C_AC = (2 * np.pi * KT * Q * (D_AC * Q)**2
        / (sc.hbar * RHO * SOUND**2)) / Q * 1e12          # eV nm^3/fs
C_OP = (np.pi * (K_OP * 100 * Q)**2
        / (RHO * HW * Q / sc.hbar)) / Q * 1e12            # eV nm^3/fs
DEGENERACY = 2 * VALLEYS


def p_squared(e):
    e = np.maximum(e, 0.0)
    return e * (1 + ALPHA * e)


def energy_from_p2(p2):
    return (np.sqrt(1 + 4 * ALPHA * p2) - 1) / (2 * ALPHA)


def dos(e):
    e = np.maximum(e, 0.0)
    return K0**3 * np.sqrt(p_squared(e)) * (1 + 2 * ALPHA * e) / (4 * np.pi**2)


def speed(e):
    e = np.maximum(e, 0.0)
    return V0 * np.sqrt(p_squared(e)) / (1 + 2 * ALPHA * e)


def phonon_rates(e):
    """Acoustic, absorption and emission rates in 1/fs."""
    return (C_AC * dos(e), C_OP * NQ * dos(e + HW),
            C_OP * (NQ + 1) * dos(e - HW))


def diffusivity(e, extra=None):
    e = np.maximum(e, 0.0)
    rate = sum(phonon_rates(e))
    if extra is not None:
        rate = rate + extra(e)
    return dos(e) * speed(e)**2 / (3 * rate)


def band_edge(x):
    return (BARRIER * np.exp(-((x - 80) / 25)**2)
            - BIAS / (1 + np.exp(-(x - 115) / 12)))


def flat_edge(x):
    return 0.0 * x


def build(edge, length, dx, dh, hmin, hmax, optical=1.0, contact=1.0,
          extra=None):
    """Finite-volume matrix on the (x, H) grid."""
    x = np.arange(round(length / dx) + 1) * dx
    h = hmin + (np.arange(round((hmax - hmin) / dh)) + 0.5) * dh
    step = round(HW / dh)
    assert abs(step * dh - HW) < 1e-12
    kin = h[None, :] - edge(x)[:, None]

    def count(e):
        return K0**3 * p_squared(e)**1.5 / (6 * np.pi**2)

    states = (count(kin + dh / 2) - count(kin - dh / 2)) / dh
    active = states > 0
    number = np.where(active, np.cumsum(active).reshape(active.shape) - 1, -1)
    vol = np.full(len(x), dx)
    vol[[0, -1]] = dx / 2
    face_kin = h[None, :] - edge(x[:-1] + dx / 2)[:, None]
    link = diffusivity(face_kin, extra) / dx * (active[:-1] & active[1:])
    pair = C_OP * optical * states[:, :-step] * states[:, step:] * vol[:, None]
    inject = np.zeros_like(kin)
    for end in (0, -1):
        inject[end] = contact * dos(kin[end]) * speed(kin[end]) / 2
    a = np.concatenate([number[:-1].ravel(), number[:, :-step].ravel()])
    b = np.concatenate([number[1:].ravel(), number[:, step:].ravel()])
    ab = np.concatenate([link.ravel(), (pair * NQ).ravel()])
    ba = np.concatenate([link.ravel(), (pair * (NQ + 1)).ravel()])
    keep = ab > 0
    a, b, ab, ba = a[keep], b[keep], ab[keep], ba[keep]
    n = int(active.sum())
    own = np.arange(n)
    values = np.concatenate([ab, -ab, ba, -ba, inject[active]])
    rows = np.concatenate([a, b, b, a, own])
    cols = np.concatenate([a, a, b, b, own])
    matrix = coo_matrix((values, (rows, cols)), shape=(n, n)).tocsc()
    return SimpleNamespace(
        x=x, h=h, dh=dh, kin=kin, states=states, active=active, link=link,
        inject=inject, matrix=matrix,
        hcell=np.broadcast_to(h, kin.shape)[active],
        weight=(states * vol[:, None])[active])


def scaled_matrix(dev):
    w = np.exp(dev.hcell / KT)
    return (diags(w) @ dev.matrix @ diags(1 / w)).tocsc()


def solve_m_matrix(matrix, rhs):
    """Rows scaled by their diagonal, diagonal pivots, one refinement step.
    Cells with very few states and no spatial link have tiny rows; row
    exchanges can mix them with rows many orders larger."""
    inv_diag = 1 / matrix.diagonal()
    unit = (diags(inv_diag) @ matrix).tocsc()
    right = inv_diag * rhs
    lu = splu(unit, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    y = lu.solve(right)
    return y + lu.solve(right - unit @ y)


def solve(dev, left, right):
    """Return phi on the grid and the particle flux through each face."""
    source = np.zeros_like(dev.inject)
    source[0] = dev.inject[0] * left
    source[-1] = dev.inject[-1] * right
    phi = np.zeros_like(dev.kin)
    phi[dev.active] = solve_m_matrix(scaled_matrix(dev), source[dev.active])
    flux = (dev.link * np.exp(-dev.h / KT) * (phi[:-1] - phi[1:])).sum(1)
    return phi, flux * dev.dh


def monte_carlo(edge, length, count, rng, dt=2.0):
    """Fraction of thermally injected electrons that reach the far contact;
    full angular dependence, same band and phonons."""
    xt = np.arange(int(length * 4) + 1) / 4
    force = -np.diff(edge(xt)) * 4
    table = np.arange(12500) / 5000
    ac, ab, em = phonon_rates(table)
    total = ac + ab + em
    prob = -np.expm1(-total * dt)
    cut1, cut2 = prob * ac / total, prob * (ac + ab) / total
    share = 2 * ALPHA * KT / (1 + 2 * ALPHA * KT)
    shape = np.where(rng.random(count) < share, 3.0, 2.0)
    p2 = p_squared(rng.gamma(shape) * KT)
    cos2 = rng.random(count)
    px, pt2 = np.sqrt(p2 * cos2), p2 * (1 - cos2)
    x = np.zeros(count)
    passed = 0
    while x.size:
        px = px + force[(x * 4).astype(int)] * V0 / 2 * dt
        e = energy_from_p2(px * px + pt2)
        x = x + V0 * px / (1 + 2 * ALPHA * e) * dt
        inside = (x > 0) & (x < length)
        if not inside.all():
            passed += int((x >= length).sum())
            x, px, pt2, e = x[inside], px[inside], pt2[inside], e[inside]
        r = rng.random(x.size)
        ie = (e * 5000 + 0.5).astype(int)
        hit = np.nonzero(r < prob[ie])[0]
        if hit.size:
            rh, ih = r[hit], ie[hit]
            change = np.where(rh < cut1[ih], 0.0,
                              np.where(rh < cut2[ih], HW, -HW))
            new_p2 = p_squared(e[hit] + change)
            mu = 2 * rng.random(hit.size) - 1
            px[hit] = np.sqrt(new_p2) * mu
            pt2[hit] = new_p2 * (1 - mu * mu)
    return passed / count


# ---- test: angular projections equal derivatives at fixed total energy ----
def trial0(x, e):
    return np.exp(-e / 0.05) * (1 + 0.3 * np.sin(x / 20))


def trial1(x, e):
    return e * np.exp(-e / 0.04) * np.cos(x / 30)


def trial(x, px, pt):
    p2 = px**2 + pt**2
    e = energy_from_p2(p2)
    return trial0(x, e) + trial1(x, e) * px / np.sqrt(p2)


x0, e0, sx, sp = 100.0, 0.1, 1e-3, 1e-5
mu, wt = np.polynomial.legendre.leggauss(12)
p0 = np.sqrt(p_squared(e0))
px0, pt0 = p0 * mu, p0 * np.sqrt(1 - mu**2)
force0 = -(band_edge(x0 + sx) - band_edge(x0 - sx)) / (2 * sx)
stream = (speed(e0) * mu * (trial(x0 + sx, px0, pt0)
                            - trial(x0 - sx, px0, pt0)) / (2 * sx)
          + force0 * V0 / 2 * (trial(x0, px0 + sp, pt0)
                               - trial(x0, px0 - sp, pt0)) / (2 * sp))
h0 = e0 + band_edge(x0)


def fixed_h_slope(func):
    up, dn = x0 + sx, x0 - sx
    return (func(up, h0 - band_edge(up))
            - func(dn, h0 - band_edge(dn))) / (2 * sx)


proj0, proj1 = 0.5 * np.sum(wt * stream), 1.5 * np.sum(wt * mu * stream)
form0 = fixed_h_slope(lambda x, e: dos(e) * speed(e) * trial1(x, e) / 3)
form0 = form0 / dos(e0)
form1 = speed(e0) * fixed_h_slope(trial0)
err_proj = max(abs(proj0 / form0 - 1), abs(proj1 / form1 - 1))
assert err_proj < 1e-5

# ---- test: a well between contacts, with and without optical phonons ----


def well_edge(x):
    return -0.15 * np.exp(-((x - 40) / 15)**2)


def rate_matrix(optical):
    dev = build(well_edge, 80, 10, 0.02, -0.16, 0.44, optical=optical)
    d = np.exp(dev.hcell / (2 * KT))
    root = np.sqrt(dev.weight)
    return (dev.matrix.toarray() * d[:, None] / d[None, :]
            / root[:, None] / root[None, :])


with_ph, without_ph = rate_matrix(1.0), rate_matrix(0.0)
assert np.abs(with_ph - with_ph.T).max() < 1e-11 * np.abs(with_ph).max()
slow_with = np.linalg.eigvalsh(with_ph)[0]
slow_without = np.linalg.eigvalsh(without_ph)[0]
inverse = np.linalg.inv(with_ph)
assert slow_with > 1e-8 and abs(slow_without) < 1e-12
assert inverse.min() > -1e-10 * inverse.max()

# ---- test: conductance of a resistor with ideal (pinned) contacts ----
boltz_g = quad(lambda e: dos(e) * np.exp(-e / KT), 0, 1.2)[0]
boltz_d = quad(lambda e: diffusivity(e) * np.exp(-e / KT), 0, 1.2,
               points=[HW], limit=200)[0]
boltz_flux = quad(lambda e: dos(e) * speed(e) / 4 * np.exp(-e / KT),
                  0, 1.2)[0]
bar = build(flat_edge, 100, 5, 0.005, 0.0, 0.9, contact=1e8)
bar_flux = solve(bar, 1.0, 0.0)[1]
bar_ratio = bar_flux.mean() / (boltz_d / 100)
assert abs(bar_ratio - 1) < 0.01
mobility = boltz_d / boltz_g / KT * 10
mean_speed = 4 * boltz_flux / boltz_g
free_path = 3 * boltz_d / boltz_g / mean_speed

# ---- the device ----
dev = build(band_edge, LENGTH, 2.0, 0.005, -0.305, 0.9)
A = dev.matrix
diagonal = A.diagonal()
off = (A - diags(diagonal)).tocoo()
assert diagonal.min() > 0 and off.data.max() <= 0
column_sum = np.asarray(A.sum(0)).ravel() / diagonal
row_sum = np.asarray(A.sum(1)).ravel() / diagonal
B = scaled_matrix(dev)
scaled_sum = np.asarray(B.sum(1)).ravel() / diagonal
assert column_sum.min() > -1e-10 and scaled_sum.min() > -1e-10
assert column_sum.max() > 1e-3 and row_sum.min() < -1e-3
bad_rows = np.mean(row_sum < -1e-10)

equilibrium = solve(dev, 1.0, 1.0)[0][dev.active]
equil_error = np.abs(equilibrium - 1).max()
row_pivoted = spsolve(B, dev.inject[dev.active])     # for comparison only
row_pivot_error = np.abs(row_pivoted - 1).max()
assert equil_error < 1e-8
phi_drain = np.exp(-BIAS / KT)
phi, flux = solve(dev, 1.0, phi_drain)
inside = phi[dev.active]
assert inside.min() > phi_drain * (1 - 1e-6) and inside.max() < 1 + 1e-9
flux_mean = flux.mean()
flux_spread = np.abs(flux / flux_mean - 1).max()
assert flux_spread < 1e-6

fine = build(band_edge, LENGTH, 1.0, 0.003, -0.305, 0.901)
fine_change = solve(fine, 1.0, phi_drain)[1].mean() / flux_mean - 1
assert abs(fine_change) < 0.03

norm = N_CONTACT * 1e-21 / (DEGENERACY * boltz_g)
current = DEGENERACY * norm * flux_mean * Q * 1e29
occupation = norm * phi * np.exp(-dev.h / KT)
per_state = (dev.states * occupation).sum(1) * dev.dh
density = DEGENERACY * per_state * 1e21
mean_energy = ((dev.states * np.maximum(dev.kin, 0) * occupation).sum(1)
               * dev.dh / per_state)
velocity = norm * flux_mean / per_state * 1e8
hot = ((dev.states * occupation * (dev.kin > GAP)).sum(1)
       * dev.dh / per_state).max()

xf = np.linspace(0, LENGTH, 4001)
edge_f = band_edge(xf)
top = edge_f.max()
slope = np.gradient(edge_f, xf)
curve = np.gradient(slope, xf)
peak_force = np.abs(slope).max()
curve_nodes = np.interp(dev.x, xf, curve)
doping = density + EPS_R * sc.epsilon_0 * curve_nodes * 1e18 / Q * 1e-6

# ---- test: bilinear scheme on an (x, kinetic energy) grid ----


def wrong_sign(force, dx, de, n=6):
    right, here = np.eye(n - 1, n, 1), np.eye(n - 1, n)
    diff, mean = right - here, (right + here) / 2
    grad = np.kron(diff, mean) / dx + force * np.kron(mean, diff) / de
    mat = grad.T @ grad
    return (mat - np.diag(np.diag(mat))).max() / np.diag(mat).max()


kinetic_bad = wrong_sign(peak_force, 2.0, 0.005)
kinetic_aligned = wrong_sign(peak_force, 2.0, peak_force * 2.0)
assert kinetic_bad > 1e-3 and kinetic_aligned < 1e-12

# ---- Monte Carlo: test on a slab, then size of truncation in the device ----
rng = np.random.default_rng(7)
slab = build(flat_edge, LENGTH, 2.0, 0.005, 0.0, 0.9)
slab_she = solve(slab, 1.0, 0.0)[1].mean() / boltz_flux
slab_mc = monte_carlo(flat_edge, LENGTH, 15000, rng)
assert abs(slab_she / slab_mc - 1) < 0.08
N_MC = 50000
dev_she = flux_mean / boltz_flux
dev_mc = monte_carlo(band_edge, LENGTH, N_MC, rng)
mc_error = np.sqrt(dev_mc * (1 - dev_mc) / N_MC)
ballistic = np.exp(-top / KT)
assert dev_mc < ballistic + 4 * mc_error

# ---- sizes of other neglected effects ----
eps = EPS_R * sc.epsilon_0
screen2 = eps * KT / (Q * N_CONTACT * 1e6)           # m^2
n_imp = np.abs(doping).max() * 1e6                   # m^-3
t, tw = np.polynomial.legendre.leggauss(60)
t, tw = (t + 1) / 2, tw / 2
u, uw = 2 * t**2, 4 * t * tw                         # u = 1 - cos(angle)
e_tab = np.linspace(0, 1.5, 3001)
k2 = K0**2 * p_squared(e_tab) * 1e18
pot = Q**2 / (eps * (2 * k2[:, None] * u + 1 / screen2))
imp_tab = (2 * np.pi / sc.hbar * n_imp * dos(e_tab) * 1e27 / Q
           * 0.5 * (pot**2 * u * uw).sum(1)) * 1e-15
imp_dev = build(band_edge, LENGTH, 2.0, 0.005, -0.305, 0.9,
                extra=lambda e: np.interp(e, e_tab, imp_tab))
imp_change = solve(imp_dev, 1.0, phi_drain)[1].mean() / flux_mean - 1

top_curve = abs(curve[np.argmax(edge_f)]) * 1e18 * Q
hw_top = sc.hbar * np.sqrt(top_curve / M) / Q
et = np.linspace(-0.15, 1.0, 200001)
through = np.exp(-et / KT) / (1 + np.exp(-2 * np.pi * et / hw_top)) / KT
tunnel = np.sum((through[1:] + through[:-1]) / 2) * (et[1] - et[0]) - 1
M_LONG, M_TRANS = 0.92, 0.19                         # rough silicon masses
aniso = ((2 / np.sqrt(M_LONG) + 4 / np.sqrt(M_TRANS)) / 6
         * np.sqrt(MASS) - 1)
KAPPA, PATH = 1.5, 0.01                              # W/(cm K), cm, rough
heating = current * BIAS * PATH / KAPPA

# ---- output ----
print(f"temperature {TEMP:.0f} K, kT {KT*1e3:.2f} meV")
print(f"mass {MASS} m_e, nonparabolicity {ALPHA} 1/eV, valleys {VALLEYS}")
print(f"phonon energy {HW*1e3:.0f} meV, Bose number {NQ:.4f}")
print(f"acoustic potential {D_AC:.0f} eV, optical coupling {K_OP:.1e} eV/cm")
print(f"mass density {RHO:.0f} kg/m3, sound speed {SOUND:.0f} m/s")
print(f"relative permittivity {EPS_R}")
print(f"length {LENGTH:.0f} nm, bias {BIAS} V, barrier term {BARRIER} eV")
print(f"contact density {N_CONTACT:.1e} cm^-3")
print(f"barrier top {top*1e3:.1f} meV, peak field {peak_force*10:.4f} MV/cm")
print(f"phonon mobility {mobility:.0f} cm2/Vs, mean free path {free_path:.1f} nm")
print(f"projection test, largest relative error {err_proj:.1e}")
print(f"well, slowest decay with phonons {slow_with*1e3:.3e} 1/ps")
print(f"well, slowest decay without phonons {slow_without*1e3:.1e} 1/ps")
print(f"well, smallest/largest inverse entry {inverse.min()/inverse.max():.1e}")
print(f"resistor flux / integral formula {bar_ratio:.5f}")
print(f"grid: dx 2 nm, dH 5 meV, unknowns {A.shape[0]}")
print(f"positive off-diagonal entries {int((off.data > 0).sum())}")
print(f"smallest / largest diagonal entry {diagonal.min()/diagonal.max():.1e}")
print(f"smallest column sum / diagonal {column_sum.min():.1e}")
print(f"smallest row sum / diagonal, f0 form {row_sum.min():.3f}")
print(f"share of rows with negative sum, f0 form {bad_rows:.3f}")
print(f"smallest row sum / diagonal, phi form {scaled_sum.min():.1e}")
print(f"equilibrium error of phi, diagonal pivots {equil_error:.1e}")
print(f"equilibrium error of phi, row pivoting {row_pivot_error:.1e}")
print(f"phi range {inside.min():.4e} to {inside.max():.6f}")
print(f"phi of drain reservoir {phi_drain:.4e}")
print(f"largest relative flux variation {flux_spread:.1e}")
print(f"(x, kinetic) grid: wrong-sign entry / diagonal {kinetic_bad:.3f}")
print(f"same with aligned grid {kinetic_aligned:.1e}")
print(f"current density {current:.4e} A/cm2")
print(f"change on finer grid (1 nm, 3 meV) {fine_change*100:.2f} %")
print("x (nm), edge (eV), n (cm^-3), mean energy (meV), velocity (cm/s)")
for pos in (0, 40, 80, 100, 120, 140, 160, 200):
    i = int(round(pos / 2.0))
    print(f"{pos:4d} {band_edge(dev.x[i]):8.4f} {density[i]:.3e} "
          f"{mean_energy[i]*1e3:6.1f} {velocity[i]:.3e}")
print(f"net doping range {doping.min():.2e} to {doping.max():.2e} cm^-3")
print(f"slab transmission: first order {slab_she:.4f}, Monte Carlo {slab_mc:.4f}")
print(f"device transmission, first order {dev_she:.4f}")
print(f"device transmission, Monte Carlo {dev_mc:.4f} +- {mc_error:.4f}")
print(f"device transmission, ballistic limit {ballistic:.4f}")
print(f"first order / Monte Carlo current {dev_she/dev_mc:.3f}")
print(f"impurity scattering at peak doping: current {imp_change*100:.1f} %")
print(f"largest occupation {occupation[dev.active].max():.4f}")
print(f"tunnelling at barrier top: current {tunnel*100:+.2f} %")
print(f"rough masses {M_LONG}, {M_TRANS}: injected flux {aniso*100:+.1f} %")
print(f"largest share of electrons above {GAP} eV {hot:.1e}")
print(f"heating over {PATH*1e4:.0f} um at {KAPPA} W/(cm K): {heating:.2f} K")
print("all tests passed")
```

Printed output:

```
temperature 300 K, kT 25.85 meV
mass 0.3 m_e, nonparabolicity 0.5 1/eV, valleys 6
phonon energy 60 meV, Bose number 0.1089
acoustic potential 10 eV, optical coupling 1.2e+09 eV/cm
mass density 2330 kg/m3, sound speed 9000 m/s
relative permittivity 11.7
length 200 nm, bias 0.3 V, barrier term 0.06 eV
contact density 1.0e+17 cm^-3
barrier top 47.3 meV, peak field 0.0736 MV/cm
phonon mobility 1368 cm2/Vs, mean free path 55.2 nm
projection test, largest relative error 2.5e-09
well, slowest decay with phonons 1.231e-02 1/ps
well, slowest decay without phonons -7.5e-14 1/ps
well, smallest/largest inverse entry 0.0e+00
resistor flux / integral formula 1.00025
grid: dx 2 nm, dH 5 meV, unknowns 20542
positive off-diagonal entries 0
smallest / largest diagonal entry 9.0e-10
smallest column sum / diagonal -3.1e-16
smallest row sum / diagonal, f0 form -9.185
share of rows with negative sum, f0 form 0.922
smallest row sum / diagonal, phi form -1.6e-15
equilibrium error of phi, diagonal pivots 1.4e-13
equilibrium error of phi, row pivoting 3.6e-07
phi range 9.4531e-06 to 0.952196
phi of drain reservoir 9.1248e-06
largest relative flux variation 3.1e-13
(x, kinetic) grid: wrong-sign entry / diagonal 0.397
same with aligned grid 0.0e+00
current density 1.2962e+04 A/cm2
change on finer grid (1 nm, 3 meV) 0.58 %
x (nm), edge (eV), n (cm^-3), mean energy (meV), velocity (cm/s)
   0  -0.0000 9.240e+16   39.4 8.756e+05
  40   0.0041 7.090e+16   36.8 1.141e+06
  80   0.0446 4.702e+15   45.2 1.721e+07
 100  -0.0352 5.267e+15   99.0 1.536e+07
 120  -0.1762 9.080e+15  145.5 8.910e+06
 140  -0.2666 4.074e+16   70.7 1.986e+06
 160  -0.2931 9.057e+16   50.1 8.932e+05
 200  -0.2997 1.058e+17   41.9 7.648e+05
net doping range -1.86e+17 to 1.63e+17 cm^-3
slab transmission: first order 0.2668, Monte Carlo 0.2653
device transmission, first order 0.1684
device transmission, Monte Carlo 0.1018 +- 0.0014
device transmission, ballistic limit 0.1603
first order / Monte Carlo current 1.655
impurity scattering at peak doping: current -35.7 %
largest occupation 0.0043
tunnelling at barrier top: current +0.38 %
rough masses 0.92, 0.19: injected flux +2.8 %
largest share of electrons above 1.1 eV 3.2e-14
heating over 100 um at 1.5 W/(cm K): 25.92 K
all tests passed
```
